# Adatom diffusion along a line of alternating barriers: test program

```python
"""
Result under test: an adatom hops on a line of equally deep wells (mean
spacing a) separated by alternating barriers E1 < E2 with equal prefactors.
Relative to a line with only E1 barriers its diffusivity is
    D / D1 = 2 r / (1 + r),   r = exp(-(E2 - E1) / kT).
A rate is for one hop in one direction, so a uniform line has D1 = rate * a^2.
D is half the long-time growth rate of the mean squared displacement.
Lengths inside the hopping models are in units of a.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from pyscf.data.elements import MASSES

k_eV = const.k / const.e
E1, E2 = 0.6, 0.7              # eV
T = 600.0                      # K
nu = 1.0e12                    # 1/s
a_nm = 0.4                     # nm
kT = k_eV * T


def rate(barrier, temperature=T, prefactor=nu):
    return prefactor * np.exp(-barrier / (k_eV * temperature))


def bloch_D(hops, k=1e-3):
    """D/a^2 from the slow decay exp(-D k^2 t) of a density wave.
    hops: (from well, to well, displacement along x, rate), two wells per cell."""
    M = np.zeros((2, 2), complex)
    for start, end, dx, w in hops:
        M[end, start] += w * np.exp(-1j * k * dx)
        M[start, start] -= w
    return -np.max(np.linalg.eigvals(M).real) / k**2


def barrier_hops(fast, slow, b=1.0, boltz=1.0):
    """Alternating barriers; b = distance over the fast one;
    boltz multiplies both escape rates from well 1."""
    return [(0, 1, b, fast), (1, 0, -b, fast * boltz),
            (1, 0, 2 - b, slow * boltz), (0, 1, b - 2, slow)]


def site_hops(fast, slow):
    """Alternating escape barriers that belong to the wells."""
    return [(0, 1, 1, fast), (0, 1, -1, fast),
            (1, 0, 1, slow), (1, 0, -1, slow)]


def msd_D(r, site_model):
    """D/(a^2 rate1) from the master equation on a long finite chain."""
    n = 241
    M = np.zeros((n, n))
    for i in range(n - 1):
        if site_model:
            right = 1.0 if i % 2 == 0 else r
            left = 1.0 if (i + 1) % 2 == 0 else r
        else:
            right = left = 1.0 if i % 2 == 0 else r
        M[i + 1, i] += right
        M[i, i] -= right
        M[i, i + 1] += left
        M[i + 1, i + 1] -= left
    x = np.arange(n) - n // 2
    p = np.zeros(n)
    p[n // 2] = 1.0
    dt = 100.0
    U = expm(M * dt)
    p_early = U @ p
    p_late = U @ p_early
    return (x**2 @ p_late - x**2 @ p_early) / (2 * dt)


def close(value, reference, tol=1e-5):
    return abs(value / reference - 1) < tol


def series_ratio(x):
    return 2 * x / (1 + x)


# Main result, from two independent definitions and for both readings
g1, g2 = rate(E1), rate(E2)
r = g2 / g1
ratio = series_ratio(r)
msd_barrier = msd_D(r, False)
msd_site = msd_D(r, True)
assert close(msd_barrier, ratio, 1e-7)
assert close(msd_site, ratio, 1e-7)
uniform = bloch_D(barrier_hops(g1, g1))
assert close(uniform, g1)
assert close(bloch_D(barrier_hops(g1, g2)) / uniform, ratio)
assert close(bloch_D(site_hops(g1, g2)) / uniform, ratio)
assert close(bloch_D(barrier_hops(g1, g2, b=0.7)) / uniform, ratio)
assert abs(ratio - 0.25) < 0.005

# The two tempting averages are clearly different from the computed value
mean_rate_ratio = (1 + r) / 2
mean_barrier_ratio = rate((E1 + E2) / 2) / g1
assert mean_rate_ratio > 1.4 * msd_barrier
assert mean_barrier_ratio > 1.4 * msd_barrier


# Temperature dependence
def bloch_ratio(temp):
    f, s = rate(E1, temp), rate(E2, temp)
    return bloch_D(barrier_hops(f, s)) / bloch_D(barrier_hops(f, f))


T_quarter = (E2 - E1) / (k_eV * np.log(7))
assert close(brentq(lambda t: bloch_ratio(t) - 0.25, 400, 900), T_quarter)
E_act = (r * E1 + E2) / (1 + r)
beta, db = 1 / kT, 1e-3 / kT
logD = [np.log(bloch_D(barrier_hops(rate(E1, 1 / (k_eV * b)),
                                  rate(E2, 1 / (k_eV * b)))))
        for b in (beta - db, beta + db)]
assert close(-(logD[1] - logD[0]) / (2 * db), E_act)
r_cold = rate(E2, 150.0) / rate(E1, 150.0)
assert close(bloch_ratio(150.0), 2 * r_cold, 1e-3)
assert close(bloch_ratio(1e6), 1.0, 1e-3)

# Unequal prefactors and an error in the barrier difference
pref = {s: series_ratio(s * r) for s in (0.5, 2.0)}
for s, value in pref.items():
    assert close(bloch_D(barrier_hops(g1, s * g2)) / uniform, value)
dE = 0.05
shifted = {d: series_ratio(np.exp(-(E2 - E1 + d) / kT)) for d in (-dE, dE)}
for d, value in shifted.items():
    assert close(bloch_D(barrier_hops(g1, rate(E2 + d))) / uniform, value)

# Every second well deeper by depth, saddle energies unchanged
depth = 0.05
well_factor = 2 / (1 + np.exp(depth / kT))
deep = bloch_D(barrier_hops(g1, g2, boltz=np.exp(-depth / kT))) / uniform
assert close(deep, ratio * well_factor)

# Double jumps on the alternating line, with the total crossing rate of each
# barrier kept; the uniform reference line has single hops only
q = 0.1
long_rate = q * g2
f_single, s_single = g1 - 2 * long_rate, g2 - 2 * long_rate
double = (4 * long_rate
          + 2 * f_single * s_single / (f_single + s_single)) / g1
double_hops = barrier_hops(f_single, s_single)
double_hops += [(w, w, d, long_rate) for w in (0, 1) for d in (-2, 2)]
assert close(bloch_D(double_hops) / uniform, double)

# Staggered rows joined by E1 barriers: high barriers can be bypassed
bypass = 0.5 * (1 + r - (1 - r)**2 / (3 + r))
side_hops = [(0, 1, 0, g1), (1, 0, 0, g1)] * 2
assert close(bloch_D(barrier_hops(g1, g2) + side_hops) / uniform, bypass)
assert bypass > 1.5 * ratio

# Tunnelling and attempt frequency for a Ga atom in a cosine potential
mass = MASSES[31] * const.atomic_mass
a_m = a_nm * 1e-9


def cosine_omega(height):
    return 2 * np.pi / a_m * np.sqrt(height * const.e / (2 * mass))


def potential(x, height):
    return 0.5 * height * const.e * (1 - np.cos(2 * np.pi * x / a_m))


h = a_m * 1e-3
top = a_m / 2
curv = (potential(top + h, E2) - 2 * potential(top, E2)
        + potential(top - h, E2)) / h**2
assert close(np.sqrt(-curv / mass), cosine_omega(E2), 1e-4)
quantum = const.hbar * cosine_omega(E2) / (const.k * T)
wigner = 1 + quantum**2 / 24


def thermal_transmission(u):
    return np.exp(-u) / (1 + np.exp(-2 * np.pi * u / quantum))


kappa = sum(quad(thermal_transmission, lo, hi, epsabs=1e-11, limit=200)[0]
            for lo, hi in ((-2, 0), (0, 2), (2, 40)))
assert abs(kappa - wigner) < 1e-5
nu_cosine = cosine_omega(E1) / (2 * np.pi)
assert 0.1 < nu_cosine / nu < 10

# Worked numbers
area_cm2 = (a_nm * 1e-7)**2
D1 = g1 * area_cm2
D2 = g2 * area_cm2
D = ratio * D1
time = 1e-3
length1, length = [np.sqrt(2 * d * time) * 1e7 for d in (D1, D)]

print(f"barriers E1, E2: {E1:.2f}, {E2:.2f} eV")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"E1/kT, E2/kT: {E1/kT:.2f}, {E2/kT:.2f} (no unit)")
print(f"(E2-E1)/kT: {(E2-E1)/kT:.4f} (no unit)")
print(f"prefactor: {nu:.1e} 1/s")
print(f"mean well spacing a: {a_nm:.2f} nm")
print(f"hop rate over E1, one direction: {g1:.3e} 1/s")
print(f"hop rate over E2, one direction: {g2:.3e} 1/s")
print(f"rate ratio r: {r:.4f} (no unit)")
print(f"D/D1 from formula: {ratio:.4f} (no unit)")
print(f"D/D1 from displacement, barrier reading: {msd_barrier:.4f} (no unit)")
print(f"D/D1 from displacement, site reading: {msd_site:.4f} (no unit)")
print(f"D uniform E1: {D1:.3e} cm2/s")
print(f"D uniform E2: {D2:.3e} cm2/s")
print(f"D alternating: {D:.3e} cm2/s")
print(f"D alternating / D uniform E2: {D/D2:.3f} (no unit)")
print(f"time for diffusion length: {time*1e3:.1f} ms")
print(f"rms displacement, uniform E1: {length1:.1f} nm")
print(f"rms displacement, alternating: {length:.1f} nm")
print(f"wrong ratio, averaged rates: {mean_rate_ratio:.4f} (no unit)")
print(f"wrong ratio, averaged barriers: {mean_barrier_ratio:.4f} (no unit)")
print(f"temperature for ratio exactly 1/4: {T_quarter:.1f} K")
print(f"local activation energy: {E_act:.4f} eV")
print(f"ratio, slow prefactor halved: {pref[0.5]:.4f} (no unit)")
print(f"ratio, slow prefactor doubled: {pref[2.0]:.4f} (no unit)")
print(f"shift of barrier difference tested: {dE:.2f} eV")
print(f"ratio, difference smaller by shift: {shifted[-dE]:.4f} (no unit)")
print(f"ratio, difference larger by shift: {shifted[dE]:.4f} (no unit)")
print(f"extra depth of every second well: {depth:.2f} eV")
print(f"factor on D from extra depth: {well_factor:.4f} (no unit)")
print(f"ratio with extra depth: {deep:.4f} (no unit)")
print(f"double-jump rate / slow hop rate: {q:.2f} (no unit)")
print(f"ratio with double jumps, none on uniform line: {double:.4f} (no unit)")
print(f"ratio with staggered-row bypass: {bypass:.4f} (no unit)")
print(f"Ga atomic mass: {MASSES[31]:.3f} u")
print(f"cosine-well attempt frequency, E1: {nu_cosine:.2e} 1/s")
print(f"hbar*omega/kT at E2 barrier: {quantum:.4f} (no unit)")
print(f"Wigner tunnelling factor, E2: {wigner:.5f} (no unit)")
print("done: every assertion held")
```

Running it gives:

```
barriers E1, E2: 0.60, 0.70 eV
temperature: 600 K
thermal energy kT: 0.05170 eV
E1/kT, E2/kT: 11.60, 13.54 (no unit)
(E2-E1)/kT: 1.9341 (no unit)
prefactor: 1.0e+12 1/s
mean well spacing a: 0.40 nm
hop rate over E1, one direction: 9.125e+06 1/s
hop rate over E2, one direction: 1.319e+06 1/s
rate ratio r: 0.1446 (no unit)
D/D1 from formula: 0.2526 (no unit)
D/D1 from displacement, barrier reading: 0.2526 (no unit)
D/D1 from displacement, site reading: 0.2526 (no unit)
D uniform E1: 1.460e-08 cm2/s
D uniform E2: 2.110e-09 cm2/s
D alternating: 3.688e-09 cm2/s
D alternating / D uniform E2: 1.747 (no unit)
time for diffusion length: 1.0 ms
rms displacement, uniform E1: 54.0 nm
rms displacement, alternating: 27.2 nm
wrong ratio, averaged rates: 0.5723 (no unit)
wrong ratio, averaged barriers: 0.3802 (no unit)
temperature for ratio exactly 1/4: 596.4 K
local activation energy: 0.6874 eV
ratio, slow prefactor halved: 0.1348 (no unit)
ratio, slow prefactor doubled: 0.4485 (no unit)
shift of barrier difference tested: 0.05 eV
ratio, difference smaller by shift: 0.5509 (no unit)
ratio, difference larger by shift: 0.1042 (no unit)
extra depth of every second well: 0.05 eV
factor on D from extra depth: 0.5509 (no unit)
ratio with extra depth: 0.1392 (no unit)
double-jump rate / slow hop rate: 0.10 (no unit)
ratio with double jumps, none on uniform line: 0.2645 (no unit)
ratio with staggered-row bypass: 0.4559 (no unit)
Ga atomic mass: 69.723 u
cosine-well attempt frequency, E1: 1.61e+12 1/s
hbar*omega/kT at E2 barrier: 0.1392 (no unit)
Wigner tunnelling factor, E2: 1.00081 (no unit)
done: every assertion held
```
